# Polarizability of an ion hopping between two equivalent wells: a numerical check

```python
"""
Result under test: an ion of charge q hopping between two equivalent wells a
distance a apart, leaving its well at rate w, has the polarizability
    alpha(omega) = alpha0 / (1 - i omega / (2 w)),  alpha0 = q^2 a^2 / (4 k T)
for a field Re[E0 exp(-i omega t)] along the line of wells.
Symbols: m = occupation difference (dipole / (q a / 2)),
x = q a E / (2 k T) = reduced field, kT = thermal energy.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson, quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar


def debye(omega, rate):
    """Debye response divided by its static value."""
    return 1.0 / (1.0 - 1j * omega / rate)


# --- Test: nonlinear rate equation integrated in time (w = 1) ---------------
def driven_response(omega, barrier_share, x0=0.01):
    """First harmonic of m / x0, and mean of x dm/dt / x0^2."""
    def slope(t, m):
        x = x0 * np.cos(omega * t)
        up = np.exp(2 * barrier_share * x)
        down = np.exp(-2 * (1 - barrier_share) * x)
        return up * (1 - m) - down * (1 + m)
    period = 2 * np.pi / omega
    start = math.ceil(12 / period) * period
    times = np.linspace(start, start + period, 801)
    sol = solve_ivp(slope, (0, times[-1]), [0.0], t_eval=times,
                    rtol=1e-9, atol=1e-13, max_step=period / 20)
    m = sol.y[0]
    harmonic = 2 / period * simpson(m * np.exp(1j * omega * times), x=times)
    power = simpson(x0 * np.cos(omega * times) * slope(times, m),
                    x=times) / period
    return harmonic / x0, power / x0**2


worst_driven = 0.0
for share in (0.5, 0.3):
    for omega in (0.6, 2.0, 7.0):
        response, power = driven_response(omega, share)
        expected = debye(omega, 2.0)
        worst_driven = max(worst_driven,
                           abs(response - expected) / abs(expected))
        # remaining error is of order x0^2 = 1e-4
        assert abs(power / (0.5 * omega * expected.imag) - 1) < 1e-3
assert worst_driven < 1e-3

# --- Test: hop-number sum and fluctuation-dissipation relation (w = 1) ------
times = np.linspace(0, 14, 5601)
term = np.exp(-times)
correlation = term.copy()
for hops in range(1, 120):
    term = term * times / hops
    correlation += (-1)**hops * term
assert np.max(np.abs(correlation - np.exp(-2 * times))) < 1e-12
for omega in (0.5, 2.0, 5.0):
    integral = simpson(correlation * np.exp(1j * omega * times), x=times)
    assert abs(1 + 1j * omega * integral - debye(omega, 2.0)) < 1e-6


# --- Test: static response from Boltzmann averages, wells offset by Delta ---
def mean_m(x, offset_over_kT):
    energy = np.array([-x + offset_over_kT / 2, x - offset_over_kT / 2])
    weight = np.exp(-energy)
    return (weight[0] - weight[1]) / weight.sum()


for offset in (0.0, 0.7, 2.0):
    step = 1e-4
    static = (mean_m(step, offset) - mean_m(-step, offset)) / (2 * step)
    assert abs(static - 1 / np.cosh(offset / 2)**2) < 1e-7

# --- Test: decay rate in a steady field, barrier midway (w = 1) -------------
for x in (0.5, 2.0):
    up, down = np.exp(x), np.exp(-x)
    eigenvalues = np.linalg.eigvals(np.array([[-up, down], [up, -down]]))
    assert abs(-eigenvalues.real.min() - 2 * np.cosh(x)) < 1e-10


# --- Linear response of any hopping network ---------------------------------
def network_response(site, hop, equilibrium, omega):
    """alpha kT / q^2; hop[i, j] is the rate from site j to site i and
    site holds the coordinates along the field."""
    generator = hop - np.diag(hop.sum(axis=0))
    change = hop * (site[:, None] - site[None, :]) / 2
    change = change - np.diag(change.sum(axis=0))
    root = np.sqrt(equilibrium)
    symmetric = generator * root[None, :] / root[:, None]
    source = (change @ equilibrium) / root
    matrix = -1j * omega * np.eye(len(site)) - symmetric
    return (site * root) @ np.linalg.solve(matrix, source)


# --- Test: eight cube corners, hops along edges (a = 1, w = 1) --------------
corners = np.array([[i, j, k] for i in (-.5, .5) for j in (-.5, .5)
                    for k in (-.5, .5)])
distance = np.linalg.norm(corners[:, None] - corners[None, :], axis=2)
edge_hops = (np.abs(distance - 1) < 1e-9).astype(float)
uniform = np.full(8, 1 / 8)
for direction in ([1, 0, 0], [1, 1, 1], [0.3, -1.1, 0.6]):
    unit = np.array(direction) / np.linalg.norm(direction)
    for omega in (0.4, 2.0, 9.0):
        value = network_response(corners @ unit, edge_hops, uniform, omega)
        assert abs(value - 0.25 * debye(omega, 2.0)) < 1e-10
peak = minimize_scalar(
    lambda om: -network_response(corners[:, 0], edge_hops, uniform, om).imag,
    bounds=(0.2, 10), method="bounded", options={"xatol": 1e-7})
assert abs(peak.x - 2) < 1e-4 and abs(-peak.fun - 0.125) < 1e-8


# --- Test: overdamped diffusion in a continuous double well -----------------
def continuous_well(barrier):
    """U/kT = barrier (y^2 - 1)^2, diffusion constant 1, wells at y = +-1.
    Returns slowest rate, 2 / (first-passage time), deviation from Debye."""
    y = np.linspace(-1.6, 1.6, 641)
    dy = y[1] - y[0]
    potential = barrier * (y**2 - 1)**2
    right = np.exp(-np.diff(potential) / 2) / dy**2
    left = np.exp(np.diff(potential) / 2) / dy**2
    hop = np.diag(right, -1) + np.diag(left, 1)
    levels = eigh_tridiagonal(hop.sum(axis=0), -np.sqrt(right * left),
                              eigvals_only=True, select="i",
                              select_range=(0, 1))
    fine = np.linspace(-2, 1, 30001)
    u = barrier * (fine**2 - 1)**2
    inner = cumulative_trapezoid(np.exp(-u), fine, initial=0)
    path = fine >= -1 - 1e-9
    passage = simpson(np.exp(u[path]) * inner[path], x=fine[path])
    equilibrium = np.exp(-potential)
    equilibrium /= equilibrium.sum()
    omega = levels[1]
    found = network_response(y, hop, equilibrium, omega)
    ideal = debye(omega, 2 / passage)   # q^2 a^2 / 4kT is 1 here, as a = 2
    return levels[1], 2 / passage, abs(found - ideal) / abs(ideal)


_, _, deviation_low = continuous_well(7.0)
slow_rate, twice_hop, deviation_high = continuous_well(14.0)
assert abs(slow_rate / twice_hop - 1) < 0.01
# motion inside the wells leaves a deviation of order kT / barrier
assert deviation_high < 0.04 and deviation_high < 0.65 * deviation_low

# --- Worked example: oxygen vacancy bound to a dopant in cubic hafnia -------
charge_number = 2
spacing = 0.25            # nm, rough
barrier = 0.70            # eV, rough
attempt = 1e13            # 1/s, rough
k_eV = const.k / const.e


def alpha_static(T):
    return charge_number**2 * spacing**2 / (4 * k_eV * T)   # e nm^2 / V


def hop_rate(T):
    return attempt * np.exp(-barrier / (k_eV * T))


print("Tests")
print(f"driven ion, worst relative deviation: {worst_driven:.1e}")
print(f"double well, slowest rate / (2 / passage time): "
      f"{slow_rate / twice_hop:.4f}")
print(f"double well, deviation at barrier 7 kT: {100*deviation_low:.1f} %")
print(f"double well, deviation at barrier 14 kT: {100*deviation_high:.1f} %")
print("Inputs (rough)")
print(f"charge: {charge_number} e; spacing a: {spacing:.2f} nm")
print(f"barrier: {barrier:.2f} eV; attempt frequency: {attempt:.0e} 1/s")
for T in (300.0, 358.0):
    w = hop_rate(T)
    a0 = alpha_static(T)
    print(f"At T = {T:.0f} K")
    print(f"  kT: {k_eV*T:.5f} eV")
    print(f"  static polarizability: {a0:.3f} e nm^2/V"
          f" = {a0*const.e*1e-18:.3e} C m^2/V")
    print(f"  hop rate w: {w:.4g} 1/s")
    print(f"  relaxation rate 2w: {2*w:.4g} 1/s")
    print(f"  relaxation time: {1e3/(2*w):.4g} ms")
    print(f"  loss-peak frequency: {w/np.pi:.4g} Hz")

T = 300.0
kT = k_eV * T
w, a0 = hop_rate(T), alpha_static(T)
print("Hopping response at 300 K (real, imaginary part, e nm^2/V)")
for frequency in (1.0, w / np.pi, 10.0, 100.0):
    value = a0 * debye(2 * np.pi * frequency, 2 * w)
    print(f"  {frequency:7.2f} Hz: {value.real:.4f}, {value.imag:.4f}")


def reduced_field(field_MV_cm):
    return charge_number * spacing * field_MV_cm * 0.1 / (2 * kT)


probe = 0.05              # MV/cm
x_probe = reduced_field(probe)
exact_dipole = charge_number * spacing / 2 * mean_m(x_probe, 0.0)
linear_dipole = a0 * probe * 0.1
assert abs(exact_dipole / linear_dipole - 1) < 1e-3
print(f"Static dipole at {probe} MV/cm")
print(f"  linear: {linear_dipole:.6f} e nm; full: {exact_dipole:.6f} e nm")
print("Neglected effects at 300 K")
print(f"field where qaE = 2kT: {probe/x_probe:.3f} MV/cm")
for field in (1.0, 4.0):
    x = reduced_field(field)
    print(f"{field:.0f} MV/cm: qaE/2kT {x:.3f}, dipole/linear "
          f"{mean_m(x, 0.0)/x:.3f}, rate/2w {np.cosh(x):.2f}")
offset = 0.05             # eV, rough
print(f"wells offset by {offset} eV: static value times "
      f"{1/np.cosh(offset/(2*kT))**2:.3f}")
permittivity = 20.0       # rough static relative permittivity
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # V nm
for density in (1e19, 1e21):                                 # 1/cm^3
    separation = (density * 1e-21)**(-1 / 3)                 # nm
    split = charge_number * spacing * coulomb / (permittivity
                                                 * separation**2)
    print(f"one unit charge at mean spacing for {density:.0e} cm^-3: offset {split:.4f} eV,"
          f" factor {1/np.cosh(split/(2*kT))**2:.3f}")
print(f"barrier changed by 0.05 eV: rate changes by factor "
      f"{np.exp(0.05/kT):.2f}")

# Tunnelling through a parabolic barrier whose frequency equals the attempt one
u = const.h * attempt / (const.k * T)
tunnel_factor = (u / 2) / np.sin(u / 2)
numeric_factor = quad(
    lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u)),
    -25, 40, points=[0], limit=200)[0]
assert abs(numeric_factor / tunnel_factor - 1) < 1e-6
print(f"tunnelling: rate times {tunnel_factor:.3f}")

oxygen_mass = 16 * const.atomic_mass
vibration = ((charge_number * const.e)**2
             / (oxygen_mass * (2 * np.pi * attempt)**2) / (const.e * 1e-18))
print(f"vibration of an oxygen ion in its well: {vibration:.4f} e nm^2/V,"
      f" {100*vibration/a0:.2f} % of static value")
binding = 0.30            # eV, rough extra barrier for leaving the dopant
escape = 3 * w * np.exp(-binding / kT)
print(f"first steps away over extra {binding:.2f} eV (3 exits): {escape:.2e} 1/s,"
      f" {escape/(2*w):.1e} of 2w")
print(f"Lorentz factor if a cavity field acted (permittivity "
      f"{permittivity:.0f}): {(permittivity+2)/3:.2f}")
print("success")
```

Printed output:

```
Tests
driven ion, worst relative deviation: 2.3e-05
double well, slowest rate / (2 / passage time): 1.0002
double well, deviation at barrier 7 kT: 4.6 %
double well, deviation at barrier 14 kT: 2.1 %
Inputs (rough)
charge: 2 e; spacing a: 0.25 nm
barrier: 0.70 eV; attempt frequency: 1e+13 1/s
At T = 300 K
  kT: 0.02585 eV
  static polarizability: 2.418 e nm^2/V = 3.873e-37 C m^2/V
  hop rate w: 17.4 1/s
  relaxation rate 2w: 34.8 1/s
  relaxation time: 28.74 ms
  loss-peak frequency: 5.538 Hz
At T = 358 K
  kT: 0.03085 eV
  static polarizability: 2.026 e nm^2/V = 3.246e-37 C m^2/V
  hop rate w: 1399 1/s
  relaxation rate 2w: 2797 1/s
  relaxation time: 0.3575 ms
  loss-peak frequency: 445.2 Hz
Hopping response at 300 K (real, imaginary part, e nm^2/V)
     1.00 Hz: 2.3413, 0.4228
     5.54 Hz: 1.2088, 1.2088
    10.00 Hz: 0.5675, 1.0246
   100.00 Hz: 0.0074, 0.1335
Static dipole at 0.05 MV/cm
  linear: 0.012088 e nm; full: 0.012079 e nm
Neglected effects at 300 K
field where qaE = 2kT: 1.034 MV/cm
1 MV/cm: qaE/2kT 0.967, dipole/linear 0.773, rate/2w 1.51
4 MV/cm: qaE/2kT 3.868, dipole/linear 0.258, rate/2w 23.94
wells offset by 0.05 eV: static value times 0.441
one unit charge at mean spacing for 1e+19 cm^-3: offset 0.0017 eV, factor 0.999
one unit charge at mean spacing for 1e+21 cm^-3: offset 0.0360 eV, factor 0.638
barrier changed by 0.05 eV: rate changes by factor 6.92
tunnelling: rate times 1.115
vibration of an oxygen ion in its well: 0.0061 e nm^2/V, 0.25 % of static value
first steps away over extra 0.30 eV (3 exits): 4.76e-04 1/s, 1.4e-05 of 2w
Lorentz factor if a cavity field acted (permittivity 20): 7.33
success
```
